# The long-range tail of the exchange-correlation potential of an atom: a numerical check

```python
# Result under test (atomic units): for an atom whose ion ground state has L=0,
#   v_xc(r) = -1/r - alpha/(2 r^4) + 0/r^5 + c6/r^6,  c6 = -alpha_q/2 + 3 S2 + 4 kappa^2 S3,
# S_k = sum_s d_s^2/w_s^k (dipole elements d_s, excitation energies w_s of the ion), alpha = 2 S1,
# alpha_q = quadrupole polarizability, kappa = sqrt(2 I), eps_HOMO = -I.
# Exact exchange gives -1/r (s HOMO) or -1/r - (2/5)<r^2>/r^3 (p HOMO) up to exponentials.
# Roads: helium solved numerically (l<=2) and its density inverted; OEP solved for model shells.
import numpy as np, sympy as sp, mpmath as mp
from numpy.polynomial import legendre as leg, Polynomial
from scipy.linalg import eigh, cholesky_banded, cho_solve_banded, solve
from scipy.special import eval_genlaguerre
from scipy.constants import physical_constants as pc
from sympy.physics.wigner import wigner_3j

tj = lambda a, k, b: float(wigner_3j(a, k, b, 0, 0, 0)**2)
n = 11  # Gauss-Lobatto points per element
Pn = leg.Legendre.basis(n-1)
x = np.concatenate(([-1.], np.sort(Pn.deriv().roots().real), [1.]))
wl = 2/(n*(n-1)*Pn(x)**2)
D = np.outer(Pn(x), 1/Pn(x))/(x[:, None]-x[None, :]+np.eye(n))
np.fill_diagonal(D, 0); np.fill_diagonal(D, -D.sum(1))
xg, wg = leg.leggauss(8)
def subgauss(r):
    h = np.diff(r)[:, None]/2
    return (r[:-1, None]+h)+h*xg, h*wg
interp = leg.legvander(subgauss(x)[0].ravel(), n-1) @ np.linalg.inv(leg.legvander(x, n-1))
def grid(bounds):
    h = np.diff(bounds)/2
    r = np.zeros(len(h)*(n-1)+1); w = np.zeros_like(r); sl = []
    for e in range(len(h)):
        s = slice(e*(n-1), e*(n-1)+n); sl.append(s)
        r[s] = bounds[e]+h[e]*(x+1); w[s] += h[e]*wl
    return r, w, h, sl
def head(a): return np.concatenate((np.zeros((1,)+a.shape[1:]), np.cumsum(a, 0)))
def tail(a): return np.concatenate((np.cumsum(a[::-1], 0)[::-1], np.zeros((1,)+a.shape[1:])))
def lag(m, a, l, z, r):  # r^(l+1) e^(-z r) L_m^a(2 z r) and its derivative
    L = eval_genlaguerre(m, a, 2*z*r)
    dL = -2*z*eval_genlaguerre(m-1, a+1, 2*z*r) if m > 0 else 0*r
    e = np.exp(-z*r)
    return r**(l+1)*e*L, e*r**l*((l+1-z*r)*L+r*dL)

# ---- Dalgarno-Lewis, symbolic: functions are P(r) exp(-Z r)
rs, Zs = sp.symbols('r Z', positive=True)
def dl(src, l):
    ks = range(l+1, sp.degree(src, rs)+2); a = sp.symbols('a0:%d' % len(ks))
    P = sum(c*rs**k for c, k in zip(a, ks))
    res = sp.expand(-P.diff(rs, 2)/2+Zs*P.diff(rs)+l*(l+1)*P/(2*rs**2)-Zs*P/rs-src)
    return sp.expand(P.subs(sp.solve(sp.Poly(res, rs).coeffs(), a, dict=True)[0]))
integ = lambda P: sum(c*sp.factorial(k)/(2*Zs)**(k+1) for (k,), c in sp.Poly(sp.expand(P), rs).terms())
p1 = dl(rs**2, 1); p2 = dl(p1, 1); q1 = dl(rs**3, 2)
sym = [sp.simplify(v) for v in (8*Zs**3/3*integ(rs**2*p1), 4*Zs**3/3*integ(p1*p1),
                                4*Zs**3/3*integ(p1*p2), 8*Zs**3/5*integ(rs**3*q1))]
print("symbolic alpha, S2, S3, alpha_q (a.u.):", *sym, sep="  ")
Z = 2
alpha, S2, S3, alq = [float(v.subs(Zs, Z)) for v in sym]

# ---- helium: He+ pseudostates x FE-DVR
bounds = np.concatenate(([0, .25, .6, 1.1, 1.75, 2.5, 3.5, 4.5, 5.5], 6.25+2.5*np.arange(27)))
r, w, h, sl = grid(bounds); rq, wq = subgauss(r)
sizes = [12, 10, 8]; chi, eps = [], []
for l, m in enumerate(sizes):
    fd = [lag(j, 2*l+2, l, Z, rq) for j in range(m)]
    f = np.array([a for a, b in fd]); df = np.array([b for a, b in fd])
    nr = np.sqrt((f*f*wq).sum((1, 2)))[:, None, None]; f, df = f/nr, df/nr
    ip = lambda a, b, v: np.einsum('aig,big,ig->ab', a, b, v*wq)
    ev, C = eigh(.5*ip(df, df, 1)+ip(f, f, l*(l+1)/(2*rq**2)-Z/rq), ip(f, f, 1))
    chi.append(np.einsum('ab,aig->big', C, f)); eps.append(ev)
off = np.cumsum([0]+sizes); M = off[-1]
E_ion = eps[0][0]; assert abs(E_ion+Z**2/2) < 1e-10
om = np.concatenate(eps)-E_ion; ll = np.repeat(np.arange(3), sizes)
d2 = (chi[1]*chi[0][0]*rq*wq).sum((1, 2))**2/3; q2 = (chi[2]*chi[0][0]*rq**2*wq).sum((1, 2))**2/5
wp, wd = om[ll == 1], om[ll == 2]
sums = [2*(d2/wp).sum(), (d2/wp**2).sum(), (d2/wp**3).sum(), 2*(q2/wd).sum()]
assert np.allclose(sums, [alpha, S2, S3, alq], rtol=1e-8, atol=0)
ri = r[1:-1]; P = len(ri); r3 = ri[:, None, None]
Ures = np.zeros((P, M, M))  # electron-electron coupling minus the unit matrix over r
for a in range(3):
    for b in range(3):
        mom = lambda p: np.einsum('aig,big,ig->iab', chi[a], chi[b], rq**p*wq)
        for k in range(abs(a-b), a+b+1, 2):
            inner = -tail(mom(0))[1:-1] if k == 0 else head(mom(k))[1:-1]
            Ures[:, off[a]:off[a+1], off[b]:off[b+1]] += np.sqrt((2*a+1)*(2*b+1))*tj(a, k, b)*(
                inner/r3**(k+1)+r3**k*tail(mom(-k-1.))[1:-1])
K = np.zeros((len(r), len(r)))
for e, s in enumerate(sl): K[s, s] += .5*D.T@(wl[:, None]*D)/h[e]
T = (K/np.sqrt(np.outer(w, w)))[1:-1, 1:-1]
shift = -2.91
ab = np.zeros(((n-1)*M+1, P*M)); ic = np.arange(M)
for o in range(n): ab[o*M, :(P-o)*M] += np.repeat(np.diag(T, -o), M)
for o in range(M): ab[o].reshape(P, M)[:, :M-o] += Ures[:, ic[:M-o]+o, ic[:M-o]]
cent = ll*(ll+1)/(2*ri[:, None]**2)
ab[0] += (cent+(1-Z)/ri[:, None]+om+E_ion-shift).ravel()
cb = cholesky_banded(ab, lower=True, check_finite=False)
v = np.zeros((P, M)); v[:, 0] = ri*np.exp(-2*ri)*np.sqrt(w[1:-1]); v = v.ravel()/np.linalg.norm(v)
for it in range(45):
    y = cho_solve_banded((cb, True), v, check_finite=False)
    E = shift+1/(v@y); v = y/np.linalg.norm(y)
c = v.reshape(P, M); I = E_ion-E; kap = np.sqrt(2*I)
u = np.zeros((len(r), M)); u[1:-1] = c/np.sqrt(w[1:-1])[:, None]
rhoq = np.concatenate([((interp@u[s])**2).sum(1).reshape(n-1, -1) for s in sl])
r1 = (rhoq*rq*wq).sum()
r2 = sum(np.einsum('pa,pb,ab->', c[:, off[l]:off[l+1]], c[:, off[l]:off[l+1]],
         np.einsum('aig,big,ig->ab', chi[l], chi[l], rq*wq)) for l in range(3))
assert abs((rhoq*wq).sum()-1) < 1e-6 and abs(r1-r2) < 2e-3  # exchange symmetry was not imposed
dH = 2*(tail((rhoq*wq/rq).sum(1))[1:-1]-tail((rhoq*wq).sum(1))[1:-1]/ri)  # v_H - 2/r
rows = []
for e in range(1, len(sl)-1):
    ue = u[sl[e]]; du = D@ue/h[e]; d2u = D@du/h[e]; rho = (ue**2).sum(1)
    boson = .5*(((ue*d2u).sum(1)+(du*du).sum(1))/rho-((ue*du).sum(1)/rho)**2)  # lap sqrt(n)/(2 sqrt(n))
    g = ue/np.sqrt(rho)[:, None]; dg = D@g/h[e]
    for j in range(1, n-1):
        p = sl[e].start+j-1; t = ue[j]/ue[j, 0]
        rows.append([ri[p], boson[j], g[j]@Ures[p]@g[j], om@g[j]**2,
                     cent[p]@g[j]**2+.5*dg[j]@dg[j], Ures[p, 0]@t, t[1:]@t[1:], dH[p]])
R, boson, vcond, vresp, vkin, vpol, excess, dHr = np.array(rows).T
vc_direct = boson-I+Z/R-(2/R+dHr)/2
vc = vcond+vresp+vkin-dHr/2
dev = np.abs(vc_direct-vc)[(R > 6) & (R < 62)].max(); assert dev < 1e-9
at = lambda rr, a: np.argmin(abs(a-rr))
j = at(60, R); eps_h = -(boson[j]+1/R[j]); assert abs(eps_h+I) < 5e-8
assert abs(dHr[at(15, R)]) < 1e-14
c6 = -alq/2+3*S2+4*kap**2*S3
sel = (R >= 25) & (R <= 62)
fit = lambda y, p: Polynomial.fit(1/R[sel], (y*R**p)[sel], 6).convert().coef
eV = pc['Hartree energy in eV'][0]; a0 = pc['Bohr radius'][0]*1e10
print(f"He: Z = {Z}, channels = {M}, radial points = {P}, box = {bounds[-1]} bohr")
print(f"alpha(He+) = {alpha:.6f} bohr^3 = {alpha*a0**3:.6f} Angstrom^3; pseudostate sum {sums[0]:.6f}")
print(f"S2 = {S2:.6f}, S3 = {S3:.6f}, alpha_q = {alq:.6f} (a.u.)")
print(f"E(He, l<=2) = {E:.5f} Ha, E(He+) = {E_ion:.5f} Ha")
print(f"I = {I:.5f} Ha = {I*eV:.3f} eV, kappa = {kap:.5f} 1/bohr")
print(f"eps from density tail at 60 bohr, plus I = {eps_h+I:.2e} Ha")
print(f"<r> grid electron = {r1:.5f}, basis electron = {r2:.5f} bohr")
print(f"max |v_c direct - decomposition|, 6-62 bohr = {dev:.1e} Ha")
print(f"c6 parts: {-alq/2:.5f} + {3*S2:.5f} + {4*kap**2*S3:.5f} = {c6:.5f} Ha bohr^6")
for name, y, b0, b1 in (("v_c", vc, -alpha/2, 0.), ("V_pol", vpol, -alpha/2, -2*kap*S2),
                        ("v_cond-1/r", vcond, -alpha, -4*kap*S2), ("v_resp", vresp, alpha/2, 4*kap*S2)):
    b = fit(y, 4)
    print(f"{name}: r^-4 fit {b[0]:.6f} theory {b0:.6f}; r^-5 fit {b[1]:.4f} theory {b1:.4f} (a.u.)")
    assert abs(b[0]-b0) < 2e-5 and abs(b[1]-b1) < 5e-3
b6, bk, bx = fit(vc, 4)[2], fit(vkin, 6)[0], fit(excess, 4)[0]
print(f"v_c: r^-6 fit {b6:.3f} theory {c6:.3f} Ha bohr^6")
print(f"v_kin: r^-6 fit {bk:.5f} theory {3*S2:.5f} Ha bohr^6")
print(f"n/f0^2 - 1: r^-4 fit {bx:.5f} theory {S2:.5f} bohr^4")
assert abs(b6-c6) < 0.03 and abs(bk-3*S2) < 1e-3 and abs(bx-S2) < 1e-4
print("r(bohr)  v_c  -alpha/2r^4  with c6  v_x+1/r  (Ha)")
for rr in (5, 10, 20, 40):
    j = at(rr, R); t4 = -alpha/(2*R[j]**4)
    print(f"{R[j]:.1f}  {vc_direct[j]:.4e}  {t4:.4e}  {t4+c6/R[j]**6:.4e}  {-dHr[j]/2:.2e}")
j = at(10, R)
print(f"at 10 bohr: v_cond-1/r {vcond[j]:.4e}, v_resp {vresp[j]:.4e}, v_kin {vkin[j]:.4e} Ha")
print(f"at 10 bohr: v_c = {vc[j]*eV*1e3:.4f} meV")

# ---- Pauli term for 1s,2s orbitals of -3/r
Zm = 3; mp.mp.dps = 40
f1 = lambda s: 2*mp.mpf(Zm)**1.5*s*mp.exp(-Zm*s)
f2 = lambda s: mp.mpf(Zm)**1.5/mp.sqrt(2)*s*(1-Zm*s/2)*mp.exp(-Zm*s/2)
amp = lambda s: mp.sqrt(f1(s)**2+f2(s)**2); ratio = lambda s: f1(s)/f2(s)
for s in map(mp.mpf, (2, 5, 10)):
    gap = mp.diff(amp, s, 2)/(2*amp(s))-(-Zm/s+mp.mpf(Zm)**2/8); t = ratio(s)
    form = mp.mpf(3*Zm**2)/8*t**2/(1+t**2)+mp.diff(ratio, s)**2/(2*(1+t**2)**2)
    assert abs(gap/form-1) < 1e-10
    print(f"model Z=3 1s2s Pauli term at {float(s):.0f} bohr = {float(gap):.3e} Ha")
assert gap < 1e-10

# ---- exact-exchange OEP for two filled shells (one spin) of -3/r
r, w, h, sl = grid(np.concatenate(([1e-6], np.arange(.25, 3, .25), np.arange(3, 8, .5), np.arange(8, 60.5))))
rq, wq = subgauss(r)
def orbital(nn, l):
    fq = lag(nn-l-1, 2*l+1, l, Zm/nn, rq)[0]; N = np.sqrt((fq*fq*wq).sum())
    f, df = lag(nn-l-1, 2*l+1, l, Zm/nn, r)
    return f/N, df/N, fq/N
for label, (n1, l1), (n2, l2) in (("1s2s", (1, 0), (2, 0)), ("1s2p", (1, 0), (2, 1)), ("2p3s", (2, 1), (3, 0))):
    o = [orbital(n1, l1), orbital(n2, l2)]; ls = [l1, l2]; a, b = 2*l1+1, 2*l2+1
    X = [0*r, 0*r]  # Fock exchange operator acting on each orbital
    for i in range(2):
        for k2 in range(2):
            pr = o[i][2]*o[k2][2]*wq
            for k in range(abs(ls[i]-ls[k2]), ls[i]+ls[k2]+1, 2):
                Y = head((pr*rq**k).sum(1))/r**(k+1)+r**k*tail((pr/rq**(k+1)).sum(1))
                X[i] = X[i]-(2*ls[k2]+1)*tj(ls[i], k, ls[k2])*Y*o[k2][0]
    (A, dA, Aq), (B, dB, Bq) = o
    Dl = Zm**2/2*(1/n1**2-1/n2**2); wr = Dl+(l1*(l1+1)-l2*(l2+1))/(2*r*r)
    pw = B*B/a+A*A/b; Mx = np.diag(w*wr*(B*B/a-A*A/b))
    for e, s in enumerate(sl): Mx[s, s] += .5*D.T@((wl*pw[s])[:, None]*D)/h[e]
    sc = 1/np.abs(Mx).max(1)
    sA, sB = solve(Mx*sc[:, None], np.array([w*(X[0]*B-X[1]*A)*sc, w*A*B*sc]).T).T
    c1 = -(w*A*B*sA).sum()/(w*A*B*sB).sum(); sh = sA+c1*sB; ds = 0*r
    for e, s in enumerate(sl): ds[s] += wl*(D@sh[s])
    ds /= w
    rho = a*A*A+b*B*B; drho = 2*a*A*dA+2*b*B*dB
    v0 = (c1*a*A*A+a*A*X[0]+b*B*X[1])/rho
    vx = v0+(-2*wr*A*B*sh+(A*dB-B*dA)*ds)/rho
    Ex = .5*(w*(a*A*X[0]+b*B*X[1])).sum()
    err, err0 = [abs((w*q*(rho+r*drho)).sum()/Ex-1) for q in (vx, v0)]
    assert err < 1e-6 and err0 > 20*err        # virial relation holds only with the orbital shifts
    assert abs((w*(vx*B*B-B*X[1])).sum()) < 1e-6  # HOMO condition
    j = at(45, r); Q = 12/Zm**2 if l2 == 1 else 0.  # (2/5)<r^2> of hydrogenic 2p
    res = r[j]**4*(vx[j]+1/r[j]+Q/r[j]**3); assert abs(res) < 1e-4
    print(f"OEP {label}: Ex/spin {Ex:.5f} Ha, virial error {err:.0e} (no shift {err0:.0e})")
    print(f"  45 bohr: r^3(v_x+1/r) = {r[j]**3*(vx[j]+1/r[j]):.6f}, theory {-Q:.6f}; r^4 residual {res:.0e} (a.u.)")
    if l1 != l2:
        th = -a*b*tj(l1, 1, l2)*(Aq*Bq*rq*wq).sum()/Dl*(1+2*(Zm/n2)/(Dl*r[j]))
        print(f"  45 bohr: shift r^2 s = {r[j]**2*sh[j]:.5f}, theory {th:.5f} (a.u.)")
        assert abs(r[j]**2*sh[j]/th-1) < 0.03  # next term is of relative order r^-2
print("no test failed")
```

Running it gives:

```
symbolic alpha, S2, S3, alpha_q (a.u.):  9/(2*Z**4)  43/(8*Z**6)  319/(24*Z**8)  15/Z**6
He: Z = 2, channels = 30, radial points = 349, box = 71.25 bohr
alpha(He+) = 0.281250 bohr^3 = 0.041677 Angstrom^3; pseudostate sum 0.281250
S2 = 0.083984, S3 = 0.051921, alpha_q = 0.234375 (a.u.)
E(He, l<=2) = -2.90268 Ha, E(He+) = -2.00000 Ha
I = 0.90268 Ha = 24.563 eV, kappa = 1.34364 1/bohr
eps from density tail at 60 bohr, plus I = 1.08e-08 Ha
<r> grid electron = 0.92977, basis electron = 0.92978 bohr
max |v_c direct - decomposition|, 6-62 bohr = 4.9e-11 Ha
c6 parts: -0.11719 + 0.25195 + 0.37494 = 0.50971 Ha bohr^6
v_c: r^-4 fit -0.140624 theory -0.140625; r^-5 fit -0.0002 theory 0.0000 (a.u.)
V_pol: r^-4 fit -0.140626 theory -0.140625; r^-5 fit -0.2254 theory -0.2257 (a.u.)
v_cond-1/r: r^-4 fit -0.281252 theory -0.281250; r^-5 fit -0.4508 theory -0.4514 (a.u.)
v_resp: r^-4 fit 0.140628 theory 0.140625; r^-5 fit 0.4507 theory 0.4514 (a.u.)
v_c: r^-6 fit 0.526 theory 0.510 Ha bohr^6
v_kin: r^-6 fit 0.25198 theory 0.25195 Ha bohr^6
n/f0^2 - 1: r^-4 fit 0.08399 theory 0.08398 bohr^4
r(bohr)  v_c  -alpha/2r^4  with c6  v_x+1/r  (Ha)
5.0  -7.6116e-05  -2.2500e-04  -1.9238e-04  7.86e-07
10.0  -1.2792e-05  -1.4062e-05  -1.3553e-05  7.71e-13
20.0  -8.6735e-07  -8.7891e-07  -8.7094e-07  1.13e-24
40.0  -5.4784e-08  -5.4932e-08  -5.4807e-08  3.56e-48
at 10 bohr: v_cond-1/r -3.5109e-05, v_resp 2.1827e-05, v_kin 4.8933e-07 Ha
at 10 bohr: v_c = -0.3481 meV
model Z=3 1s2s Pauli term at 2 bohr = 2.907e-02 Ha
model Z=3 1s2s Pauli term at 5 bohr = 2.822e-07 Ha
model Z=3 1s2s Pauli term at 10 bohr = 1.782e-14 Ha
OEP 1s2s: Ex/spin -1.22893 Ha, virial error 8e-16 (no shift 3e-03)
  45 bohr: r^3(v_x+1/r) = -0.000000, theory -0.000000; r^4 residual -6e-11 (a.u.)
OEP 1s2p: Ex/spin -2.06672 Ha, virial error 9e-16 (no shift 4e-03)
  45 bohr: r^3(v_x+1/r) = -1.333333, theory -1.333333; r^4 residual 1e-11 (a.u.)
  45 bohr: shift r^2 s = -0.13003, theory -0.12995 (a.u.)
OEP 2p3s: Ex/spin -1.10346 Ha, virial error 1e-13 (no shift 3e-04)
  45 bohr: r^3(v_x+1/r) = 0.000000, theory -0.000000; r^4 residual 1e-09 (a.u.)
  45 bohr: shift r^2 s = -0.53845, theory -0.53607 (a.u.)
no test failed
```
